# Mean rise of the ground level in a fluctuating well: verification in Python

```python
"""Average ground level of a hard-wall film with fluctuating thickness.

Result under test: if thickness = L0 + d, mean(d) = 0 and rms(d) = s, then
    mean(E) = E0 * (1 + 3 s^2 / L0^2)   to second order in d / L0,
where E0 = hbar^2 pi^2 / (2 m L0^2) and m is the confinement mass.
L0 = 3 nm and s = 0.3 nm give a rise of 3 percent.
Hard-wall levels come from the closed form or from finite differences
on a grid of fixed spacing.
The program also sizes effects neglected for a thin silicon film.
Internal units: eV and nm; a field of 1 MV/cm is 0.1 V/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy

# Chosen inputs; the silicon and oxide parameters are rough typical values.
L0, RMS = 3.0, 0.3
MASS_Z, MASS_T, MASS_OX = 0.92, 0.19, 0.5
BARRIER, ALPHA = 3.1, 0.5
EPS_SI, EPS_OX = 11.7, 3.9
TEMPERATURE, VALLEYS = 300.0, 2
STEP = 0.01

KIN0 = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
KIN_Z, KIN_T = KIN0 / MASS_Z, KIN0 / MASS_T
KT = const.k * TEMPERATURE / const.e
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
REL = RMS / L0


def hard_level(width, kinetic=KIN_Z):
    return kinetic * np.pi**2 / width**2


def grid_level(width, field=0.0):
    """Lowest hard-wall level with potential energy field*z, field in V/nm."""
    count = round(width / STEP) - 1
    z = STEP * np.arange(1, count + 1)
    hop = KIN_Z / STEP**2
    return eigh_tridiagonal(2 * hop + field * z, -hop * np.ones(count - 1),
                            eigvals_only=True, select="i",
                            select_range=(0, 0))[0]


def average_rise(level, deviations=(-RMS, RMS), weights=(0.5, 0.5)):
    mean = sum(w * level(L0 + d) for d, w in zip(deviations, weights))
    return mean - level(L0)


E0 = hard_level(L0)
E0_grid = grid_level(L0)
second_order = 3 * REL**2
for width in (2.7, 3.0, 3.3):
    assert abs(grid_level(width) / hard_level(width) - 1) < 3e-5

# Small symmetric fluctuation isolates the second-order coefficient.
small = 0.06
coefficient = average_rise(grid_level, (-small, small)) / E0_grid
coefficient /= (small / L0)**2
assert abs(coefficient - 3) < 0.01

# Same mean and rms, different shapes; Taylor remainder bounds the error.
shapes = {
    "equal 2.7 / 3.3 nm": ((-0.3, 0.3), (0.5, 0.5)),
    "skewed 2.85 / 3.60 nm": ((-0.15, 0.6), (0.8, 0.2)),
    "skewed 2.40 / 3.15 nm": ((-0.6, 0.15), (0.2, 0.8)),
}
shape_rise = {}
for name, (deviations, weights) in shapes.items():
    d, w = np.array(deviations), np.array(weights)
    assert abs(w @ d) < 1e-12 and abs(np.sqrt(w @ d**2) - RMS) < 1e-12
    x = d / L0
    rise = average_rise(grid_level, d, w) / E0_grid
    series = 3 * (w @ x**2) - 4 * (w @ x**3) + 5 * (w @ x**4)
    bound = 6 * (w @ abs(x)**5) / (1 + min(x))**7
    assert abs(rise - series) < bound + 1e-5
    shape_rise[name] = rise

# Gaussian cut at four widths, rescaled to unit rms.
nodes, node_weights = np.polynomial.legendre.leggauss(120)
unit = 4 * nodes
prob = node_weights * np.exp(-unit**2 / 2)
prob /= prob.sum()
unit /= np.sqrt(prob @ unit**2)
gauss_levels = hard_level(L0 * (1 + REL * unit))
gauss_rise = prob @ gauss_levels / E0 - 1
gauss_spread = np.sqrt(prob @ (gauss_levels - prob @ gauss_levels)**2)
assert abs(gauss_rise - second_order) < 0.003
tiny_levels = hard_level(L0 * (1 + 0.01 * unit))
tiny_spread = np.sqrt(prob @ (tiny_levels - prob @ tiny_levels)**2)
assert abs(tiny_spread / (2 * E0 * 0.01) - 1) < 2e-3


def thermal_shift(relative_rms):
    """Boltzmann-weighted mean local level minus E0."""
    levels = hard_level(L0 * (1 + relative_rms * unit))
    boltzmann = prob * np.exp(-(levels - E0) / KT)
    return boltzmann @ levels / boltzmann.sum() - E0


def thermal_formula(relative_rms):
    return E0 * (3 - 4 * E0 / KT) * relative_rms**2


assert abs(thermal_shift(0.01) / thermal_formula(0.01) - 1) < 0.01
assert thermal_shift(REL) < 0 < gauss_rise


# Finite barrier: matching condition, checked on a grid with two masses.
def finite_level(width):
    def mismatch(energy):
        k = np.sqrt(energy / KIN_Z)
        decay = np.sqrt((BARRIER - energy) * MASS_OX / KIN0)
        return (k / MASS_Z * np.sin(k * width / 2)
                - decay / MASS_OX * np.cos(k * width / 2))
    return brentq(mismatch, 1e-6, hard_level(width), xtol=1e-14)


pad = 150
inside = round(L0 / STEP)
index = np.arange(-pad, inside + pad + 1)
middle = np.arange(-pad - 1, inside + pad + 1) + 0.5
mass = np.where((middle > 0) & (middle < inside), MASS_Z, MASS_OX)
hops = KIN0 / mass / STEP**2
potential = np.where((index < 0) | (index > inside), BARRIER, 0.0)
potential[(index == 0) | (index == inside)] = BARRIER / 2
finite_grid = eigh_tridiagonal(hops[:-1] + hops[1:] + potential, -hops[1:-1],
                               eigvals_only=True, select="i",
                               select_range=(0, 0))[0]
assert abs(finite_grid / finite_level(L0) - 1) < 2e-3


# Nonparabolic band: E (1 + ALPHA E) equals the parabolic level.
def nonparabolic_level(width):
    return brentq(lambda e: e * (1 + ALPHA * e) - hard_level(width),
                  0, hard_level(width), xtol=1e-14)


# Field of 1 MV/cm: the grid level must bracket a root of the Airy condition.
def airy_condition(energy, field=0.1):
    length = (KIN_Z / field)**(1 / 3)
    ai0, _, bi0, _ = airy(-energy / field / length)
    ai1, _, bi1, _ = airy((L0 - energy / field) / length)
    return ai0 * bi1 - ai1 * bi0


strong = grid_level(L0, 0.1)
assert airy_condition(strong * 0.999) * airy_condition(strong * 1.001) < 0

# Image energy at mid-film: closed form against boundary matching.
GAMMA = (EPS_SI - EPS_OX) / (EPS_SI + EPS_OX)


def image_energy(width):
    return -COULOMB / (EPS_SI * width) * np.log(1 - GAMMA)


def reflected(k):
    half = L0 / 2
    out = np.exp(-k * half)
    matrix = [[np.cosh(k * half), -out],
              [EPS_SI * np.sinh(k * half), EPS_OX * out]]
    return np.linalg.solve(matrix, [-out, EPS_SI * out])[0]


image_numeric = COULOMB / (2 * EPS_SI) * quad(reflected, 0, 30 / L0)[0]
assert abs(image_numeric / image_energy(L0) - 1) < 1e-6

# Gradient energy: one flat wall and Gaussian lateral correlation.
z = np.linspace(0, L0, 2001)


def wave(width):
    return np.sqrt(2 / width) * np.sin(np.pi * z / width)


change = (wave(L0 + 1e-4) - wave(L0 - 1e-4)) / 2e-4
shape_factor = (np.pi**2 / 3 + 0.25) / L0**2
assert abs(simpson(change**2, x=z) / shape_factor - 1) < 1e-5


def gradient_energy(lateral):
    return KIN_T * 4 * RMS**2 / lateral**2 * shape_factor


for lateral in (1.5, 20.0):
    shift = 1e-3 * lateral
    drop = RMS**2 * (1 - np.exp(-(shift / lateral)**2))
    slope_square = 2 * (2 * drop / shift**2)  # two lateral directions
    assert abs(slope_square / (4 * RMS**2 / lateral**2) - 1) < 1e-5

# Sheet density scale for degeneracy, checked by counting plane waves.
density = VALLEYS * KT / (2 * np.pi * KIN_T)
k_top = np.sqrt(40 * KT / KIN_T)
counted = quad(lambda k: 2 * VALLEYS * k / (2 * np.pi)
               * np.exp(-KIN_T * k**2 / KT), 0, k_top)[0]
assert abs(counted / density - 1) < 1e-8
thermal_length = np.sqrt(2 * KIN_T / KT)


def show(label, value, unit_name, digits=3):
    print(f"{label}: {value:.{digits}f} {unit_name}")


show("mean thickness", L0, "nm", 1)
show("rms thickness deviation", RMS, "nm", 1)
show("relative rms deviation", REL, "(ratio)", 2)
show("confinement mass", MASS_Z, "electron masses", 2)
show("in-plane mass", MASS_T, "electron masses", 2)
show("hbar^2/(2 electron mass)", KIN0, "eV nm^2", 5)
show("level at 3.0 nm", 1e3 * E0, "meV", 2)
show("level at 2.7 nm", 1e3 * hard_level(2.7), "meV", 2)
show("level at 3.3 nm", 1e3 * hard_level(3.3), "meV", 2)
show("grid level at 3.0 nm", 1e3 * E0_grid, "meV", 2)
show("grid second-order coefficient", coefficient, "(number)")
show("second-order rise", 100 * second_order, "percent", 2)
show("second-order rise", 1e3 * E0 * second_order, "meV", 2)
for name, rise in shape_rise.items():
    show("full rise, " + name, 100 * rise, "percent", 2)
show("full rise, cut Gaussian", 100 * gauss_rise, "percent", 2)
show("first-order rms level spread", 2e3 * E0 * REL, "meV", 2)
show("full Gaussian level spread", 1e3 * gauss_spread, "meV", 2)
show("gap to second subband", 3e3 * E0, "meV", 1)
show("level of light-mass ladder", 1e3 * hard_level(L0, KIN_T), "meV", 1)
print("Neglected effects; rises are averages over 2.7 and 3.3 nm")
show("hard-wall rise", 1e3 * average_rise(hard_level), "meV")
show("oxide barrier", BARRIER, "eV", 1)
show("oxide mass", MASS_OX, "electron masses", 1)
show("finite-barrier level", 1e3 * finite_level(L0), "meV", 2)
finite_rise = average_rise(finite_level)
show("finite-barrier rise", 1e3 * finite_rise, "meV")
show("finite-barrier rise", 100 * finite_rise / finite_level(L0),
     "percent", 2)
show("nonparabolicity", ALPHA, "1/eV", 1)
show("nonparabolic level", 1e3 * nonparabolic_level(L0), "meV", 2)
show("nonparabolic rise", 1e3 * average_rise(nonparabolic_level), "meV")
for megavolt in (0.1, 1.0):
    rise = average_rise(lambda w: grid_level(w, 0.1 * megavolt))
    show(f"rise in field {megavolt:.1f} MV/cm", 1e3 * rise, "meV")
show("silicon permittivity", EPS_SI, "(relative)", 1)
show("oxide permittivity", EPS_OX, "(relative)", 1)
show("mid-film image energy", 1e3 * image_energy(L0), "meV", 1)
show("mid-film image-energy rise", 1e3 * average_rise(image_energy), "meV")
for lateral in (20.0, 1.5):
    show(f"gradient energy, lateral length {lateral:.1f} nm",
         1e3 * gradient_energy(lateral), "meV")
show("temperature", TEMPERATURE, "K", 0)
show("thermal energy", 1e3 * KT, "meV", 2)
show("thermal length hbar/sqrt(m_t kT)", thermal_length, "nm", 2)
show("dilute-carrier shift, second order",
     1e3 * thermal_formula(REL), "meV", 2)
show("dilute-carrier shift, cut Gaussian",
     1e3 * thermal_shift(REL), "meV", 2)
show("degeneracy density scale", density * 1e14 / 1e12,
     "10^12 cm^-2", 2)
print("finished without a failed check")
```

Printed output:

```
mean thickness: 3.0 nm
rms thickness deviation: 0.3 nm
relative rms deviation: 0.10 (ratio)
confinement mass: 0.92 electron masses
in-plane mass: 0.19 electron masses
hbar^2/(2 electron mass): 0.03810 eV nm^2
level at 3.0 nm: 45.41 meV
level at 2.7 nm: 56.07 meV
level at 3.3 nm: 37.53 meV
grid level at 3.0 nm: 45.41 meV
grid second-order coefficient: 3.002 (number)
second-order rise: 3.00 percent
second-order rise: 1.36 meV
full rise, equal 2.7 / 3.3 nm: 3.05 percent
full rise, skewed 2.85 / 3.60 nm: 2.53 percent
full rise, skewed 2.40 / 3.15 nm: 3.81 percent
full rise, cut Gaussian: 3.16 percent
first-order rms level spread: 9.08 meV
full Gaussian level spread: 9.91 meV
gap to second subband: 136.2 meV
level of light-mass ladder: 219.9 meV
Neglected effects; rises are averages over 2.7 and 3.3 nm
hard-wall rise: 1.385 meV
oxide barrier: 3.1 eV
oxide mass: 0.5 electron masses
finite-barrier level: 40.64 meV
finite-barrier rise: 1.106 meV
finite-barrier rise: 2.72 percent
nonparabolicity: 0.5 1/eV
nonparabolic level: 44.43 meV
nonparabolic rise: 1.288 meV
rise in field 0.1 MV/cm: 1.373 meV
rise in field 1.0 MV/cm: 0.631 meV
silicon permittivity: 11.7 (relative)
oxide permittivity: 3.9 (relative)
mid-film image energy: 28.4 meV
mid-film image-energy rise: 0.287 meV
gradient energy, lateral length 20.0 nm: 0.071 meV
gradient energy, lateral length 1.5 nm: 12.619 meV
temperature: 300 K
thermal energy: 25.85 meV
thermal length hbar/sqrt(m_t kT): 3.94 nm
dilute-carrier shift, second order: -1.83 meV
dilute-carrier shift, cut Gaussian: -1.77 meV
degeneracy density scale: 4.10 10^12 cm^-2
finished without a failed check
```
